Margin comments on the spectral identity of an open system

Premises and notation. A finite device with orthonormal orbitals is coupled to leads a = 1, 2, …. Electrons do not interact and the full Hamiltonian H is Hermitian and constant in time. Its device block is H₀, its lead blocks are Hₐ, and τₐ leads from the device into lead a. No hopping connects two leads directly. The leads have continuous bands and no normalisable eigenstates of their own. The states of H are then taken to be the scattering states injected from the leads, plus bound states. All densities are per spin.

With z = E + iη and η > 0:
Σₐᴿ = τₐ†(z − Hₐ)⁻¹τₐ, and Σᴿ is the sum over leads
Gᴿ = (z − H₀ − Σᴿ)⁻¹, Gᴬ = (Gᴿ)†, Σₐᴬ = (Σₐᴿ)†
Γₐ = i(Σₐᴿ − Σₐᴬ), and Γ is the sum over leads
A = i(Gᴿ − Gᴬ)


COMMENT 1, at the line "A = GᴿΓGᴬ": where did η go?

Problem 1. Derive the identity at finite η, in both orders of the factors.

Solution. Write D = (Gᴿ)⁻¹ = E + iη − H₀ − Σᴿ. Its adjoint is D† = E − iη − H₀ − Σᴬ. Since Σᴿ − Σᴬ = −iΓ,

D − D† = 2iη + iΓ.

The inverse of D exists. To see this, insert the definition of the self-energy into Γₐ:

Γₐ = τₐ† · 2η[(E − Hₐ)² + η²]⁻¹ · τₐ ≥ 0.

For any nonzero device vector y the imaginary part of y†Dy is therefore η y†y + y†Γy/2 > 0, so Dy cannot vanish.

Now put D† − D between the two Green's functions. Because GᴿD = 1 and D†Gᴬ = 1,

Gᴿ(D† − D)Gᴬ = Gᴿ − Gᴬ.

The opposite order gives the same difference, Gᴬ(D† − D)Gᴿ = Gᴿ − Gᴬ. Multiplication by i yields

A = Gᴿ(Γ + 2η)Gᴬ = Gᴬ(Γ + 2η)Gᴿ.

Where Gᴿ stays finite as η → 0, the term 2ηGᴿGᴬ vanishes and A = GᴿΓGᴬ = GᴬΓGᴿ remains. Where Gᴿ diverges, the term has to be examined; Comment 3 does so.


COMMENT 2, at the line "A is the sum of GᴿΓₐGᴬ": what does one part count, and may its factors be swapped?

Problem 2. (a) Show that Aₐ = GᴿΓₐGᴬ collects the states injected from lead a. (b) Find the rate at which such a state drains into another lead. (c) Test on two orbitals whether GᴬΓₐGᴿ is the same matrix.

Solution. (a) Let φₖ be an eigenstate of the isolated lead a with energy εₖ. The Lippmann–Schwinger equation adds to φₖ the response of the full system to the coupling. The device part of the resulting scattering state is

ψₖ = Gᴿ(εₖ) τₐ†φₖ.

For η → 0 the Lorentzian in Γₐ becomes a delta function:

Γₐ(E) = 2π · sum over k of τₐ†φₖφₖ†τₐ δ(E − εₖ).

Placing this between Gᴿ and Gᴬ gives

Aₐ(E) = 2π · sum over k of ψₖψₖ† δ(E − εₖ).

So Aₐ is positive semidefinite, and its diagonal element divided by 2π is the partial local density of states fed by lead a.

(b) Let a state ψ be injected from lead 1. In lead 2 it has only the response χ = (z − H₂)⁻¹τ₂ψ. The coupling raises the probability in lead 2 at the rate

(2/ħ) Im(χ†τ₂ψ) = −(2/ħ) Im(ψ†Σ₂ᴿψ) = ψ†Γ₂ψ/ħ.

Summed over the states injected per unit energy, this is Tr(Γ₂A₁)/(2πħ) = T/h, with the transmission

T = Tr(Γ₂GᴿΓ₁Gᴬ).

(c) Take two orbitals at zero energy with hopping −w, w real. Lead 1 couples to orbital 1 and lead 2 to orbital 2. Each has an energy-independent self-energy −iγ/2. With s = E + iγ/2 and Δ = s² − w², the matrix Gᴿ has diagonal elements s/Δ and off-diagonal elements −w/Δ. Then

(GᴿΓ₁Gᴬ)₁₂ = −γws/|Δ|²
(GᴬΓ₁Gᴿ)₁₂ = −γws*/|Δ|².

The two matrices differ. Their diagonals agree here, and their off-diagonal elements are complex conjugates.

The difference is a current. For amplitudes ψ₁ and ψ₂, the particle current from orbital 1 to orbital 2 is −(2w/ħ) Im(ψ₁ψ₂*). Per unit energy the first matrix therefore carries

−2w Im(GᴿΓ₁Gᴬ)₁₂/h = T/h, with T = γ²w²/|Δ|²,

in agreement with (b). The second matrix carries −T/h. In the sum over both leads the off-diagonal element is −2γwE/|Δ|², which is real, so A carries no bond current. The order of factors may thus be swapped in the total. In a part, GᴿΓₐGᴬ is the order that means "injected from a".


COMMENT 3, at the line "let η → 0": which piece becomes a delta function?

Problem 3. Let H have one nondegenerate bound state at an energy E_b outside all lead bands. Find its contribution to A, first from the definition and then from the product form of Problem 1.

Solution. Let φ be the device part of the normalised bound state and χₐ its part in lead a. The eigenvalue equation in lead a reads (E_b − Hₐ)χₐ = τₐφ. Outside the bands it can be inverted, and the device equation becomes

[E_b − H₀ − Σ(E_b)]φ = 0.

Write φ = √Z u with u†u = 1. Since Σ′ = dΣ/dE is minus the sum over leads of τₐ†(E − Hₐ)⁻²τₐ, the normalisation of the whole state gives

Z[1 − u†Σ′(E_b)u] = 1, so Z = 1/[1 − u†Σ′(E_b)u] and 0 < Z ≤ 1.

Z is the probability of finding the bound electron in the device.

Near E_b the eigenstate expansion of (z − H)⁻¹ has the singular part Gᴿ ≈ φφ†/(E − E_b + iη). From the definition of A,

A ≈ φφ† · 2η/[(E − E_b)² + η²] → 2πZ uu† δ(E − E_b).

The product form must agree. At finite η the matrix Γ is not zero outside the bands; to first order it is −2ηΣ′. Hence

φ†Γφ = 2η(1 − Z) and φ†(2η)φ = 2ηZ.

Together they make 2η, and the same Lorentzian results. If the bare 2η is dropped while Γ is kept at finite η, the delta term comes out multiplied by 1 − Z. If Γ is first taken at η = 0, where it vanishes outside the bands, the delta term is lost altogether.

A bound state may also lie inside a band. The lead equation then gives it the amplitude φₖ†τₐφ/(E_b − εₖ) on each lead state. With a coupling that varies continuously with energy and a nonzero density of lead states at E_b, this is square-integrable only if the coupling vanishes at εₖ = E_b, which means Γₐ(E_b)φ = 0. No lead feeds such a state either, and it too contributes 2πφφ†δ(E − E_b).

The complete spectral function for η → 0 is therefore

A = sum over a of GᴿΓₐGᴬ + 2π · sum over b of φ_bφ_b† δ(E − E_b).


COMMENT 4, at the line "the integral of A/2π is the unit matrix": for which A?

Problem 4. Prove the sum rule, and show on two atoms side by side what is missing when the delta terms are left out.

Solution. Gᴿ is the device block of (z − H)⁻¹, so A is the device block of 2η[(E − H)² + η²]⁻¹. For every eigenvalue of H the integral of this Lorentzian over E is 2π. By completeness, at any η > 0,

∫ A dE/2π = 1.

The limit η → 0 divides this unit matrix into

sum over a of ∫ GᴿΓₐGᴬ dE/2π + sum over b of φ_bφ_b† = 1.

Now let two equal atoms sit side by side between the leads. Each has energy ε, and they are joined by hopping −w. Both leads couple equally to both atoms. With an energy-independent self-energy −iΓ/2, all four elements of Γ equal γ/2.

The even combination has energy ε − w and width γ. The odd combination has energy ε + w, and Γ gives zero on it. For E ≠ ε + w,

GᴿΓGᴬ = P₊ γ/[(E − ε + w)² + γ²/4],

where P₊ projects on the even combination and has all elements 1/2. The integral over 2π is P₊, not the unit matrix. The missing part is the odd projector P₋ = 1 − P₊, supplied by 2πP₋δ(E − ε − w). Each atom would otherwise lack half a state.


COMMENT 5, at the line "insert the self-energy of the lead": which root, and is there a bound state?

Problem 5. One contact orbital of energy ε sits between two semi-infinite chains. Chain a has site energy cₐ and hopping −t; its end couples to the contact by −t′. Take t and t′ positive. Find Σₐ, Γₐ, the bound-state condition and Z.

Solution. Removing the end site of a semi-infinite chain leaves the same chain. Its end-site Green's function g thus obeys g = 1/(E − cₐ − t²g), or

t²g² − (E − cₐ)g + 1 = 0.

Set Xₐ = (E − cₐ)/(2t). Inside the band, |Xₐ| < 1, the retarded root has a negative imaginary part. Outside, the root must vanish for large |E|. With Σₐ = t′²g,

inside: Σₐᴿ = (t′²/t)[Xₐ − i√(1 − Xₐ²)], Γₐ = (2t′²/t)√(1 − Xₐ²)
above: Σₐ = (t′²/t)[Xₐ − √(Xₐ² − 1)], Γₐ = 0
below: Σₐ = (t′²/t)[Xₐ + √(Xₐ² − 1)], Γₐ = 0.

Outside both bands a bound state is a zero of D(E) = E − ε − Σ₁ − Σ₂. There D′ = 1 − Σ′ ≥ 1, so D rises. Above the bands it has one zero if D < 0 at the upper edge and none if D > 0. Below the bands it has one zero if D > 0 at the lower edge and none if D < 0. For a state above the bands, differentiation gives

1/Z = 1 + (t′²/2t²) · sum over a of [Xₐ/√(Xₐ² − 1) − 1], taken at E_b.


COMMENT 6, at the line "fill each part with its own lead": the biased gold atomic contact

Problem 6. Model a gold atomic contact by the chain of Problem 5, with one orbital per atom. The assumed parameters are t = 1 eV, t′ = 0.8 eV and a contact level ε = 1.5 eV, held fixed under bias. A voltage V = 0.4 V raises the electron energies of lead 1 by eV/2 and lowers those of lead 2 by eV/2, so c₁ = eV/2 and c₂ = −eV/2. The scattering states from each lead are filled up to that lead's band centre, at zero temperature. The bound state, if there is one, has occupation n_b. Find the partial weights, the charge on the contact atom and the current.

Solution. The band of lead 1 runs from −1.80 to 2.20 eV, that of lead 2 from −2.20 to 1.80 eV. At the upper edge of the joint range D = −0.283 eV, and at the lower edge D = −2.72 eV. Both are negative. By Problem 5 there is one bound state above the bands and none below:

E_b = 2.293 eV, Z = 0.505.

For a single orbital the two parts are

A₁ = Γ₁/|D|², A₂ = Γ₂/|D|², with |D|² = (E − ε − Re Σ₁ᴿ − Re Σ₂ᴿ)² + (Γ₁ + Γ₂)²/4.

Integrated over the bands and divided by 2π they give

states fed by lead 1: 0.307
states fed by lead 2: 0.187
bound state, fed by neither: 0.505
sum: 1.000.

Without the delta term the count would stop at 0.495.

Between the two upper band edges lead 1 is open and lead 2 is closed. There Γ₂ = 0, so A₂ = 0 and T = 0, while A₁ still holds a weight of 0.107. A density of states at the contact does not by itself imply transmission.

For the charge, each part is filled with the electrons of its own lead:

N = ∫ A₁ dE/2π up to eV/2 + ∫ A₂ dE/2π up to −eV/2 + Z n_b
N = 0.0737 + 0.0684 + 0.505 n_b electrons per spin.

The lead fillings do not determine n_b, because neither lead feeds the bound state. It is a separate datum of the stationary state. N is 0.142 for an empty bound state and 0.647 for a filled one.

For the current, only the window between −eV/2 and eV/2 counts, where lead 1 injects and the corresponding states from lead 2 are empty. By Problem 2, T = Γ₂A₁ = Γ₁Γ₂/|D|². With a factor 2 for spin,

I = (2e/h) ∫ T dE = 13.0 μA.

The mean transmission in the window is 0.418, and I/V is this number times 2e²/h. The electrons flow from lead 1 to lead 2. At fixed ε the bound state does not enter I, since E_b lies outside both bands; it enters the charge through Z n_b. These values belong to the assumed model.